**Mean energy gain of a harmonically bound electron from a uniform force pulse**

The program tests that an electron of mass \(m\), bound with angular frequency \(\omega_0\) and started in any stationary state, gains the mean energy \(|F(\omega_0)|^2/(2m)\), where \(F(\omega)=\int F(t)e^{i\omega t}dt\) and \(F(t)\) is the force. It solves the Schrödinger equation on a position grid and asserts this gain for levels 0, 1, 2 and 5, together with the variance \((2n+1)\hbar\omega_0|F(\omega_0)|^2/(2m)\) for level \(n\). It also asserts the extra term for a superposition of levels and the dependence on the initial level in a quartic well. For a passing ion, it compares the Bessel-function formulas with direct quadrature and the summed gain with a three-dimensional propagation. The output shows a gain of 1.0584 model units from all four levels, while the energy spread grows with \(n\). A 1 MeV proton passing a 20 eV oscillator at 0.60 nm transfers 3.77 meV on average. The full Coulomb potential changes this by between −1.1 % and +7.8 % for the four initial states tried, and the largest change falls by a factor of 4.2 when distance and speed are both doubled.

## Check in Python

```python
"""
Result under test: a harmonically bound electron (mass m, frequency w0), driven
by a spatially uniform force pulse F(t), gains the mean energy
    |F(w0)|^2 / (2 m),   F(w) = integral of F(t) exp(i w t) dt,
from every stationary state n. The energy variance is (2n+1) hbar w0 * gain.
For an ion (charge Z e, speed v, distance b, xi = w0 b / v) the pulse has
    |F_perp(w0)| = 2 k xi K1(xi) / (b v),  |F_par(w0)| = 2 k xi K0(xi) / (b v),
with k = Z e^2 / (4 pi eps0). Dimensional numbers use eV, nm and fs.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import k0, k1, eval_hermite

# ---------- Part 1: one-dimensional Schroedinger equation, model units ----------
hbar_m, mass_m, freq_m = 0.8, 1.7, 1.3
x = np.linspace(-8.0, 8.0, 129)
dx = x[1] - x[0]
t_start, dt, n_steps = -8.0, 0.005, 3200
t_mid = t_start + dt * (np.arange(n_steps) + 0.5)
pulse = 1.5 * np.exp(-t_mid**2 / (2 * 0.8**2)) * (1 + 0.5 * t_mid)
pulse_ft = np.sum(pulse * np.exp(1j * freq_m * t_mid)) * dt
gain_formula = abs(pulse_ft)**2 / (2 * mass_m)


def well(quartic):
    """Energies and eigenvectors of the well on the grid (sinc basis)."""
    d = np.arange(len(x))[:, None] - np.arange(len(x))[None, :]
    off = 2.0 / np.where(d == 0, 1, d)**2
    kin = np.where(d == 0, np.pi**2 / 3, off) * (-1.0)**np.abs(d)
    kin *= hbar_m**2 / (2 * mass_m * dx**2)
    pot = 0.5 * mass_m * freq_m**2 * x**2 + quartic * x**4
    return np.linalg.eigh(kin + np.diag(pot))


def kick_states(energies, vectors, initial):
    """Propagate columns through the pulse; return mean gain and final variance."""
    half = (vectors * np.exp(-0.5j * energies * dt / hbar_m)) @ vectors.T
    psi = initial.astype(complex)
    for force in pulse:
        kick = np.exp(1j * force * x * dt / hbar_m)[:, None]
        psi = half @ (kick * (half @ psi))
    before = energies @ np.abs(vectors.T @ initial)**2
    prob = np.abs(vectors.T @ psi)**2
    mean = energies @ prob
    return mean - before, energies**2 @ prob - mean**2


levels_1d = [0, 1, 2, 5]
energies, vectors = well(0.0)
mixed = (vectors[:, 0] + vectors[:, 1]) / np.sqrt(2)
start = np.column_stack([vectors[:, levels_1d], mixed])
gain_1d, var_1d = kick_states(energies, vectors, start)
var_formula = (2 * np.array(levels_1d) + 1) * hbar_m * freq_m * gain_formula
assert np.allclose(gain_1d[:4], gain_formula, rtol=1e-4)
assert np.allclose(var_1d[:4], var_formula, rtol=1e-3)

# This superposition has a mean position, and so a cross term in its gain.
c_start = -1j * mass_m * freq_m * np.sum(mixed**2 * x)
cross = np.real(np.conj(pulse_ft) * c_start
                * np.exp(1j * freq_m * t_start)) / mass_m
assert abs(gain_1d[4] - gain_formula - cross) < 1e-3 * gain_formula
assert abs(cross) > 0.1 * gain_formula

# In an anharmonic well the gain depends on the initial level.
energies_q, vectors_q = well(0.3)
gain_q, _ = kick_states(energies_q, vectors_q, vectors_q[:, [0, 3]])
assert abs(gain_q[1] / gain_q[0] - 1) > 0.05

# ---------- Part 2: a fast proton passing a bound electron ----------
ev = const.e
hbar = const.hbar / ev * 1e15                          # eV fs
m_e = const.m_e * 1e12 / ev                            # eV fs^2 / nm^2
m_p = const.m_p * 1e12 / ev                            # eV fs^2 / nm^2
k_coul = ev / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
quantum, ion_energy, b = 20.0, 1.0e6, 0.6              # eV, eV, nm
w0 = quantum / hbar
v = np.sqrt(2 * ion_energy / m_p)
xi = w0 * b / v


def ion_gain(level_spacing):
    """Perpendicular and parallel mean gains (eV) from the Bessel formulas."""
    arg = level_spacing / hbar * b / v
    scale = 2 * k_coul * arg / (b * v)
    return np.array([scale * k1(arg), scale * k0(arg)])**2 / (2 * m_e)


# Fourier integrals of the Coulomb force, straight from the definition, u = v t / b
int_perp = 2 * quad(lambda u: (1 + u*u)**-1.5, 0, np.inf,
                    weight='cos', wvar=xi)[0]
int_par = 2 * quad(lambda u: u * (1 + u*u)**-1.5, 0, np.inf,
                   weight='sin', wvar=xi)[0]
ft_perp = k_coul / (b * v) * int_perp                  # eV fs / nm
ft_par = k_coul / (b * v) * int_par
gain_perp, gain_par = ion_gain(quantum)
gain_ion = gain_perp + gain_par
assert abs(ft_perp**2 / (2 * m_e) / gain_perp - 1) < 1e-5
assert abs(ft_par**2 / (2 * m_e) / gain_par - 1) < 1e-5

# ---------- Part 3: three-dimensional propagation, uniform and full force ----------
# Lengths in sqrt(hbar/(m w0)), times in 1/w0, energies in hbar w0.
length = np.sqrt(hbar / (m_e * w0))
nodes, weights = np.polynomial.hermite.hermgauss(12)
max_quanta = 6
table = np.array([eval_hermite(n, nodes) * np.sqrt(weights)
                  / np.sqrt(2.0**n * math.factorial(n) * np.sqrt(np.pi))
                  for n in range(max_quanta + 1)])
labels = [(i, j, k) for i in range(max_quanta + 1)
          for j in range(max_quanta + 1 - i)
          for k in range(max_quanta + 1 - i - j)]
basis = np.column_stack([np.einsum('i,j,k->ijk', table[i], table[j],
                                   table[k]).ravel() for i, j, k in labels])
basis_t = np.ascontiguousarray(basis.T)
quanta = np.array([sum(lab) for lab in labels], dtype=float)
gx, gy, gz = [g.ravel() for g in np.meshgrid(nodes, nodes, nodes, indexing='ij')]
# axes: x along the ion's path, y towards the ion, z normal to both
initial_3d = [(0, 0, 0), (1, 0, 0), (0, 1, 0), (0, 0, 1)]


def pass_ion(dist, speed, uniform):
    """Mean gain and variance for each initial state, in units of hbar w0."""
    strength = k_coul / (length * quantum)

    def interaction(t):
        ion_x = speed * t
        r_ion = np.hypot(ion_x, dist)
        # The far tail of the force is switched off smoothly.
        s = min(max((abs(ion_x) / dist - 6) / 14, 0.0), 1.0)
        window = np.cos(0.5 * np.pi * s)**2
        if uniform:
            return -strength * window * (ion_x * gx + dist * gy) / r_ion**3
        r = np.sqrt((gx - ion_x)**2 + (gy - dist)**2 + gz**2)
        return -strength * window * (1 / r - 1 / r_ion)

    def rate(t, c):
        phase = np.exp(-1j * quanta * t)[:, None]
        on_grid = basis @ np.ascontiguousarray(phase * c).view(float)
        back = basis_t @ (interaction(t)[:, None] * on_grid)
        return -1j * np.conj(phase) * np.ascontiguousarray(back).view(complex)

    c = np.zeros((len(labels), len(initial_3d)), dtype=complex)
    for col, lab in enumerate(initial_3d):
        c[labels.index(lab), col] = 1.0
    t_end, steps = 20 * dist / speed, 400
    h = 2 * t_end / steps
    for i in range(steps):
        t = -t_end + i * h
        r1 = rate(t, c)
        r2 = rate(t + h / 2, c + h / 2 * r1)
        r3 = rate(t + h / 2, c + h / 2 * r2)
        r4 = rate(t + h, c + h * r3)
        c = c + h / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
    prob = np.abs(c)**2
    prob /= prob.sum(axis=0)
    mean = quanta @ prob
    first = np.array([sum(lab) for lab in initial_3d])
    return mean - first, quanta**2 @ prob - mean**2


b_red, v_red = b / length, v / (length * w0)
gain_uni, var_uni = pass_ion(b_red, v_red, True)
gain_full, _ = pass_ion(b_red, v_red, False)
gain_far_uni, _ = pass_ion(2 * b_red, 2 * v_red, True)
gain_far, _ = pass_ion(2 * b_red, 2 * v_red, False)
# Tolerance: the smooth switching alters the total gain by less than one part in a thousand.
assert np.allclose(gain_uni * quantum, gain_ion, rtol=5e-3)
var_ion = np.array([quantum * ((2 * lab[0] + 1) * gain_par
                               + (2 * lab[1] + 1) * gain_perp)
                    for lab in initial_3d])
assert np.allclose(var_uni * quantum**2, var_ion, rtol=5e-3)
error_near = gain_full / gain_uni - 1
error_far = gain_far / gain_far_uni - 1
shrink = np.max(np.abs(error_near)) / np.max(np.abs(error_far))
assert np.max(np.abs(error_near)) < 0.5
assert 3.0 < shrink < 6.0      # inverse-square law in distance at fixed b/v would give 4

# ---------- Printed results ----------
print("MODEL TEST (model units: hbar=%.1f, m=%.1f, w0=%.1f)"
      % (hbar_m, mass_m, freq_m))
print("level spacing hbar*w0 = %.4f" % (hbar_m * freq_m))
print("gain from |F(w0)|^2/(2m) = %.5f" % gain_formula)
for n, g, s2 in zip(levels_1d, gain_1d, var_1d):
    print("n=%d: propagated gain = %.5f, energy spread = %.4f"
          % (n, g, np.sqrt(s2)))
print("superposition of n=0 and 1: gain = %.5f" % gain_1d[4])
print("cross term predicted for it = %.5f" % cross)
print("quartic well: gain from n=0 = %.4f, from n=3 = %.4f" % tuple(gain_q))
print("PROTON PASSING A BOUND ELECTRON")
print("oscillator quantum = %.1f eV" % quantum)
print("angular frequency w0 = %.3f rad/fs" % w0)
print("proton energy = %.1f MeV" % (ion_energy / 1e6))
print("proton speed v = %.3f nm/fs" % v)
print("distance b = %.2f nm" % b)
print("Coulomb constant k = %.5f eV nm" % k_coul)
print("electron mass = %.5f eV fs^2/nm^2" % m_e)
print("passage time b/v = %.4f fs" % (b / v))
print("xi = w0*b/v = %.4f" % xi)
print("K0(xi) = %.5f, K1(xi) = %.5f" % (k0(xi), k1(xi)))
print("peak force k/b^2 = %.4f eV/nm" % (k_coul / b**2))
print("|F_perp(w0)| = %.5f eV fs/nm" % ft_perp)
print("|F_par(w0)| = %.5f eV fs/nm" % ft_par)
print("gain, perpendicular part = %.4f meV" % (1e3 * gain_perp))
print("gain, parallel part = %.4f meV" % (1e3 * gain_par))
print("mean gain, total = %.4f meV" % (1e3 * gain_ion))
print("mean number of quanta gained = %.3e" % (gain_ion / quantum))
print("energy spread, ground state = %.4f eV" % np.sqrt(var_ion[0]))
print("energy spread, state (0,1,0) = %.4f eV" % np.sqrt(var_ion[2]))
print("NEGLECTED EFFECTS (state = quanta along path, to ion, normal)")
print("ground-state rms width per axis = %.4f nm" % (length / np.sqrt(2)))
for lab, gu, gf, e in zip(initial_3d, gain_uni, gain_full, error_near):
    print("%s: uniform %.4f meV, full Coulomb %.4f meV, change %+.2f %%"
          % (lab, 1e3 * quantum * gu, 1e3 * quantum * gf, 100 * e))
print("largest change with b and v doubled = %.2f %%"
      % (100 * np.max(np.abs(error_far))))
print("ratio of the largest changes = %.2f" % shrink)
for spacing in (15.0, 30.0):
    print("mean gain if the quantum were %.0f eV = %.4f meV"
          % (spacing, 1e3 * ion_gain(spacing).sum()))
print("v^2/c^2 = %.2e" % ((v * 1e6 / const.c)**2))
print("gain / proton energy = %.2e" % (gain_ion / ion_energy))
print("done: every assertion held")
```

Printed output:

```
MODEL TEST (model units: hbar=0.8, m=1.7, w0=1.3)
level spacing hbar*w0 = 1.0400
gain from |F(w0)|^2/(2m) = 1.05840
n=0: propagated gain = 1.05840, energy spread = 1.0492
n=1: propagated gain = 1.05840, energy spread = 1.8172
n=2: propagated gain = 1.05840, energy spread = 2.3460
n=5: propagated gain = 1.05840, energy spread = 3.4797
superposition of n=0 and 1: gain = 2.08636
cross term predicted for it = 1.02796
quartic well: gain from n=0 = 0.7998, from n=3 = 0.2971
PROTON PASSING A BOUND ELECTRON
oscillator quantum = 20.0 eV
angular frequency w0 = 30.385 rad/fs
proton energy = 1.0 MeV
proton speed v = 13.841 nm/fs
distance b = 0.60 nm
Coulomb constant k = 1.43996 eV nm
electron mass = 5.68563 eV fs^2/nm^2
passage time b/v = 0.0433 fs
xi = w0*b/v = 1.3172
K0(xi) = 0.27193, K1(xi) = 0.36300
peak force k/b^2 = 3.9999 eV/nm
|F_perp(w0)| = 0.16581 eV fs/nm
|F_par(w0)| = 0.12421 eV fs/nm
gain, perpendicular part = 2.4177 meV
gain, parallel part = 1.3568 meV
mean gain, total = 3.7745 meV
mean number of quanta gained = 1.887e-04
energy spread, ground state = 0.2748 eV
energy spread, state (0,1,0) = 0.4150 eV
NEGLECTED EFFECTS (state = quanta along path, to ion, normal)
ground-state rms width per axis = 0.0436 nm
(0, 0, 0): uniform 3.7754 meV, full Coulomb 3.8357 meV, change +1.60 %
(1, 0, 0): uniform 3.7754 meV, full Coulomb 3.8012 meV, change +0.68 %
(0, 1, 0): uniform 3.7754 meV, full Coulomb 4.0708 meV, change +7.82 %
(0, 0, 1): uniform 3.7754 meV, full Coulomb 3.7348 meV, change -1.07 %
largest change with b and v doubled = 1.85 %
ratio of the largest changes = 4.23
mean gain if the quantum were 15 eV = 5.7910 meV
mean gain if the quantum were 30 eV = 1.4292 meV
v^2/c^2 = 2.13e-03
gain / proton energy = 3.77e-09
done: every assertion held
```
